# Steinhardt Parameters Q4 and Q6 of a Perfect Octahedron under Rotation: verification in Python

```python
# Result under test: for six neighbours at the corners of a perfect octahedron
# the Steinhardt parameters are Q4 = sqrt(7/12) and Q6 = sqrt(1/8), and they
# do not change when the octahedron is rotated.
# Definition: c_lm = sqrt(4 pi/(2l+1)) * mean over bonds of Y_lm(direction),
#             Q_l  = sqrt(sum over m of |c_lm|^2).
# Further results: pair-angle form of Q_l, effect of distortion and disorder.
import numpy as np
from math import factorial, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial.transform import Rotation
from scipy.special import eval_legendre, lpmv

rng = np.random.default_rng(20)


def unit(vectors):
    vectors = np.asarray(vectors, dtype=float)
    return vectors / np.linalg.norm(vectors, axis=-1, keepdims=True)


def harmonics(l, vectors):
    """Orthonormal Y_lm, last axis ordered m = -l ... l."""
    n = unit(vectors)
    z = np.clip(n[..., 2], -1.0, 1.0)
    phi = np.arctan2(n[..., 1], n[..., 0])
    out = np.zeros(z.shape + (2 * l + 1,), dtype=complex)
    for m in range(l + 1):
        norm = sqrt((2*l + 1) / (4*pi) * factorial(l - m) / factorial(l + m))
        y = norm * lpmv(m, l, z) * np.exp(1j * m * phi)
        out[..., l + m] = y
        out[..., l - m] = (-1) ** m * np.conj(y)
    return out


def components(l, bonds):
    return sqrt(4*pi / (2*l + 1)) * harmonics(l, bonds).mean(axis=-2)


def q_squared(l, bonds):
    return np.sum(np.abs(components(l, bonds)) ** 2, axis=-1)


def q_value(l, bonds):
    return np.sqrt(q_squared(l, bonds))


def pair_q_squared(l, bonds):
    n = unit(bonds)
    return eval_legendre(l, np.clip(n @ n.T, -1, 1)).mean()


octahedron = np.vstack([np.eye(3), -np.eye(3)])
irregular = rng.normal(size=(7, 3))

# Perfect octahedron: definition against closed forms
exact_squares = {4: 7 / 12, 6: 1 / 8}
for l, value in exact_squares.items():
    assert abs(q_squared(l, octahedron) - value) < 1e-12
    assert abs((1 + 2 * eval_legendre(l, 0.0)) / 3 - value) < 1e-12
for l in (1, 2, 3, 5, 7):
    assert q_squared(l, octahedron) < 1e-24
c4, c6 = components(4, octahedron), components(6, octahedron)
assert abs(c4[4] - 7 / 12) < 1e-12 and abs(c6[6] - 1 / 8) < 1e-12
for m in (-4, 4):
    assert abs(abs(c4[4 + m]) ** 2 - 35 / 288) < 1e-12
    assert abs(abs(c6[6 + m]) ** 2 - 7 / 128) < 1e-12
for l, c in ((4, c4), (6, c6)):
    others = [abs(c[l + m]) for m in range(-l, l + 1) if m not in (-4, 0, 4)]
    assert max(others) < 1e-12

# Pair-angle form on a cluster without symmetry
for l in range(1, 9):
    assert abs(q_squared(l, irregular) - pair_q_squared(l, irregular)) < 1e-12

# Rotation mixes components by a unitary matrix found from sphere quadrature
z_nodes, z_weights = np.polynomial.legendre.leggauss(16)
phi_nodes = 2 * pi * np.arange(32) / 32
zz, pp = np.meshgrid(z_nodes, phi_nodes, indexing="ij")
rho = np.sqrt(1 - zz ** 2)
sphere = np.stack([rho*np.cos(pp), rho*np.sin(pp), zz], axis=-1).reshape(-1, 3)
weights = np.repeat(z_weights, 32) * 2 * pi / 32
rotations = Rotation.from_quat(rng.normal(size=(500, 4))).as_matrix()
R = rotations[0]
for l in (4, 6):
    U = (harmonics(l, sphere).conj() * weights[:, None]).T @ harmonics(
        l, sphere @ R.T)
    assert np.allclose(U.conj().T @ U, np.eye(2*l + 1), atol=1e-11)
    assert np.allclose(components(l, irregular @ R.T),
                       components(l, irregular) @ U, atol=1e-11)

# Many random orientations
rotated = np.einsum("kab,ib->kia", rotations, octahedron)
deviation = {l: np.max(np.abs(q_value(l, rotated) - sqrt(exact_squares[l])))
             for l in (4, 6)}
assert max(deviation.values()) < 1e-12
c40_samples = components(4, rotated)[:, 4].real
assert np.ptp(c40_samples) > 0.5
to_111 = unit([[1, -1, 0], [1, 1, -2], [1, 1, 1]])
oct_111 = octahedron @ to_111.T
c40_111 = components(4, oct_111)[4].real
c60_111 = components(6, oct_111)[6].real
assert abs(c40_111 + 7 / 18) < 1e-12 and abs(c60_111 - 2 / 9) < 1e-12

# Unrelaxed six-coordinated sites: cube of oxygens without two corners
cube = np.array([[x, y, z] for x in (-1, 1) for y in (-1, 1) for z in (-1, 1)])


def cube_without(first, second):
    keep = [not (np.array_equal(v, first) or np.array_equal(v, second))
            for v in cube]
    return cube[np.array(keep)]


body_site = cube_without([1, 1, 1], [-1, -1, -1])
face_site = cube_without([1, 1, 1], [-1, -1, 1])
for l in (4, 6):
    p = eval_legendre(l, 1 / 3)
    assert abs(q_squared(l, body_site) - (1 + 2*p) / 3) < 1e-12
    assert abs(q_squared(l, face_site) - (10 + 26*p) / 36) < 1e-12


# First-order change vanishes for the octahedron, not for a general site
def largest_slope(l, bonds, step=1e-3):
    base = unit(bonds)
    trial_rng = np.random.default_rng(5)
    slopes = []
    for _ in range(20):
        push = trial_rng.normal(size=base.shape)
        slopes.append((q_squared(l, base + step*push)
                       - q_squared(l, base - step*push)) / (2*step))
    return np.max(np.abs(slopes))


for l in (4, 6):
    assert largest_slope(l, octahedron) < 1e-3
    assert largest_slope(l, face_site) > 1e-2


# Trigonal distortion with inversion: three axes with mutual cosine c
def trigonal(c):
    axes = np.linalg.cholesky((1 - c) * np.eye(3) + c * np.ones((3, 3)))
    return np.vstack([axes, -axes])


trigonal_angle = 80.0
cosine = np.cos(np.radians(trigonal_angle))
for c in (cosine, -cosine, 0.3):
    for l in (4, 6):
        closed = (1 + 2 * eval_legendre(l, c)) / 3
        assert abs(q_squared(l, trigonal(c)) - closed) < 1e-12

# Worked example: idealized InO6 unit
bond_nm = 0.218          # rough In-O length
static_nm = 0.030        # chosen tangential disorder per component
shift_nm = 0.020         # chosen cation shift along one bond
phonon_eV = 0.040        # rough oxygen vibration quantum


def one_bond_average(l, sigma_nm):
    s = sigma_nm / bond_nm
    return quad(lambda r: r * np.exp(-r*r/2)
                * eval_legendre(l, 1 / np.sqrt(1 + (s*r)**2)), 0, 12)[0]


def disordered_square(l, sigma_nm):
    g = one_bond_average(l, sigma_nm)
    return 1/6 + g*g * (exact_squares[l] - 1/6)


samples = 20000
noise = rng.normal(size=(samples, 6, 3))
noise -= np.sum(noise * octahedron, axis=-1, keepdims=True) * octahedron
disordered = bond_nm * octahedron + static_nm * noise
random_bonds = rng.normal(size=(samples, 6, 3))
sampled_rms, sampled_std, random_rms = {}, {}, {}
for l in (4, 6):
    # tolerance: five standard errors of the finite random sample
    squares = q_squared(l, disordered)
    error = squares.std() / sqrt(samples)
    assert abs(squares.mean() - disordered_square(l, static_nm)) < 5 * error
    sampled_rms[l] = sqrt(squares.mean())
    sampled_std[l] = np.sqrt(squares).std()
    squares = q_squared(l, random_bonds)
    assert abs(squares.mean() - 1/6) < 5 * squares.std() / sqrt(samples)
    random_rms[l] = sqrt(squares.mean())
assert disordered_square(4, static_nm) < exact_squares[4]
assert disordered_square(6, static_nm) > exact_squares[6]


def thermal_nm(temperature):
    mass = 15.999 * const.atomic_mass
    energy = phonon_eV * const.e
    variance = const.hbar**2 / (2 * mass * energy) / np.tanh(
        energy / (2 * const.k * temperature))
    return sqrt(variance) * 1e9


# Check the oscillator width against an explicit thermal sum over levels
levels = np.arange(400)
boltz = np.exp(-levels * phonon_eV * const.e / (const.k * 300))
level_variance = (const.hbar**2 / (15.999*const.atomic_mass*phonon_eV*const.e)
                  * np.sum((levels + 0.5) * boltz) / boltz.sum())
assert abs(sqrt(level_variance) * 1e9 / thermal_nm(300) - 1) < 1e-10

missing = octahedron[:-1]
second_shell_nm = sqrt(2) * bond_nm
extra = np.vstack([octahedron, [1, 1, 0]])
shifted = bond_nm * octahedron - np.array([0, 0, shift_nm])
assert abs(q_squared(4, missing) - 3/5) < 1e-12
assert abs(q_value(6, missing) - 2/5) < 1e-12
assert abs(q_value(1, missing) - 1/5) < 1e-12
variants = {
    "cation shifted along a bond": shifted,
    "trigonal, adjacent angles 80/100 deg": trigonal(cosine),
    "one oxygen missing (5 bonds)": missing,
    "one extra cation counted (7 bonds)": extra,
    "cube minus body diagonal": body_site,
    "cube minus face diagonal": face_site,
}
for bonds in variants.values():
    for l in (1, 4, 6):
        assert abs(q_squared(l, bonds) - pair_q_squared(l, bonds)) < 1e-12

print("All Q_l and c_lm are dimensionless")
for l in (4, 6):
    print(f"Perfect octahedron: Q{l}^2 = {q_squared(l, octahedron):.6f}, "
          f"Q{l} = {q_value(l, octahedron):.6f}")
    print(f"  P{l}(0) = {eval_legendre(l, 0.0):.6f}")
print(f"Bonds on axes: c_40 = {c4[4].real:.6f}, c_44 = {c4[8].real:.6f}")
print(f"Bonds on axes: c_60 = {c6[6].real:.6f}, c_64 = {c6[10].real:.6f}")
print(f"[111] along z: c_40 = {c40_111:.6f}, c_60 = {c60_111:.6f}")
print(f"[111] along z: Q4 = {q_value(4, oct_111):.6f}, "
      f"Q6 = {q_value(6, oct_111):.6f}")
print(f"Random rotations tested: {len(rotations)}")
print(f"  sampled c_40 from {c40_samples.min():.3f} to {c40_samples.max():.3f}")
print(f"  largest change: Q4 {deviation[4]:.1e}, Q6 {deviation[6]:.1e}")
print(f"In-O length (rough) = {bond_nm:.3f} nm")
print(f"Ideal edge-sharing cation distance = {second_shell_nm:.3f} nm")
print(f"Static tangential disorder = {static_nm:.3f} nm per component")
print(f"  angular width = {np.degrees(static_nm/bond_nm):.2f} deg per component")
for l in (4, 6):
    print(f"  g_{l} = {one_bond_average(l, static_nm):.4f}, rms Q{l} formula "
          f"{sqrt(disordered_square(l, static_nm)):.4f}, "
          f"sampled {sampled_rms[l]:.4f}")
    print(f"  site-to-site standard deviation of Q{l} = {sampled_std[l]:.3f}")
print(f"Six random directions: rms formula {sqrt(1/6):.4f}, sampled Q4 "
      f"{random_rms[4]:.4f}, Q6 {random_rms[6]:.4f}")
print(f"Oxygen vibration quantum (rough) = {phonon_eV*1000:.0f} meV")
for temperature in (300, 600):
    u = thermal_nm(temperature)
    print(f"Thermal only, {temperature} K: u = {u:.4f} nm per component, rms Q4 "
          f"{sqrt(disordered_square(4, u)):.4f}, "
          f"Q6 {sqrt(disordered_square(6, u)):.4f}")
print(f"Cation shift used below = {shift_nm:.3f} nm")
for name, bonds in variants.items():
    print(f"{name}: Q1 = {q_value(1, bonds):.4f}, "
          f"Q4 = {q_value(4, bonds):.4f}, Q6 = {q_value(6, bonds):.4f}")
print("finished without a failed check")
```

It prints:

```
All Q_l and c_lm are dimensionless
Perfect octahedron: Q4^2 = 0.583333, Q4 = 0.763763
  P4(0) = 0.375000
Perfect octahedron: Q6^2 = 0.125000, Q6 = 0.353553
  P6(0) = -0.312500
Bonds on axes: c_40 = 0.583333, c_44 = 0.348608
Bonds on axes: c_60 = 0.125000, c_64 = -0.233854
[111] along z: c_40 = -0.388889, c_60 = 0.222222
[111] along z: Q4 = 0.763763, Q6 = 0.353553
Random rotations tested: 500
  sampled c_40 from -0.389 to 0.575
  largest change: Q4 3.3e-16, Q6 3.9e-16
In-O length (rough) = 0.218 nm
Ideal edge-sharing cation distance = 0.308 nm
Static tangential disorder = 0.030 nm per component
  angular width = 7.88 deg per component
  g_4 = 0.8338, rms Q4 formula 0.6755, sampled 0.6753
  site-to-site standard deviation of Q4 = 0.038
  g_6 = 0.6815, rms Q6 formula 0.3838, sampled 0.3838
  site-to-site standard deviation of Q6 = 0.048
Six random directions: rms formula 0.4082, sampled Q4 0.4091, Q6 0.4078
Oxygen vibration quantum (rough) = 40 meV
Thermal only, 300 K: u = 0.0071 nm per component, rms Q4 0.7580, Q6 0.3561
Thermal only, 600 K: u = 0.0094 nm per component, rms Q4 0.7538, Q6 0.3579
Cation shift used below = 0.020 nm
cation shifted along a bond: Q1 = 0.0609, Q4 = 0.7427, Q6 = 0.3362
trigonal, adjacent angles 80/100 deg: Q1 = 0.0000, Q4 = 0.7146, Q6 = 0.4952
one oxygen missing (5 bonds): Q1 = 0.2000, Q4 = 0.7746, Q6 = 0.4000
one extra cation counted (7 bonds): Q1 = 0.1429, Q4 = 0.6429, Q6 = 0.2500
cube minus body diagonal: Q1 = 0.0000, Q4 = 0.5844, Q6 = 0.6799
cube minus face diagonal: Q1 = 0.1925, Q4 = 0.5354, Q6 = 0.6461
finished without a failed check
```
